**Bond-valence sum of tin(IV) with six oxygen neighbours**

The program evaluates V = N exp[(R0 − R)/b], where R is the bond length, R0 the length of a bond of valence one, b the decay length and N the number of bonds. For R0 = 1.905 Å, b = 0.37 Å, R = 2.05 Å and N = 6 it finds V = 4.0547 valence units, 1.37 per cent above four. It asserts that the exponential agrees with a numerical solution of its differential equation and that V lies between bounds from exact rational partial sums. The inverse law is checked by root finding, and the sensitivities by central differences. Further assertions cover unequal bonds at fixed mean length, the neighbour counts and distances of an explicit rutile lattice, and the thermal average of a harmonic bond stretch, compared with diagonalization on a grid. The output shows that six equal bonds sum to four at a length of 2.0550 Å, and that oxygens beyond the first shell would add 0.0883 valence units if they were counted. It also shows that five oxygens at 2.05 Å plus one Sn–C bond counted as one give 4.3789, so the six-oxygen result does not carry over to such a centre.

## Numerical verification

```python
"""Bond-valence sum of tin(IV) with six oxygen neighbours.
Result under test: V = N*exp((R0-R)/b) is about 4.05, close to four,
for N = 6, R0 = 1.905 A, b = 0.37 A, R = 2.05 A.
R: bond length, R0: length of a bond of valence one, b: decay length,
N: number of bonds, V: valence sum (v.u. = valence units, a pure number).
Also tested: the inverse law, sensitivities, unequal bonds, the rutile
network, and the thermal average over a harmonic bond stretch.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

R0, b, R, N = 1.905, 0.37, 2.05, 6


def bond_valence(length, r0=R0, decay=b):
    return np.exp((r0 - length) / decay)


s = bond_valence(R)
V = N * s

# The law from its differential meaning: relative loss 1/b per unit length
path = solve_ivp(lambda r, y: -y / b, (R0, R), [1.0], rtol=1e-10, atol=1e-12)
assert abs(path.y[0, -1] - s) < 1e-8

# Rigorous bracket from exact rational partial sums of exp(-x)
x = (Fraction("2.05") - Fraction("1.905")) / Fraction("0.37")
term, partial, sums = Fraction(1), Fraction(1), [Fraction(1)]
for k in range(1, 6):
    term *= -x / k
    partial += term
    sums.append(partial)
assert 0 < x < 1
assert float(6 * sums[3]) < V < float(6 * sums[4])
assert float(6 * sums[5]) < V
assert abs(V - 4) / 4 < 0.02

# Inverse law against numerical root finding
ideal = {}
for count, target in ((6, 4), (6, 2), (5, 3)):
    root = brentq(lambda r: sum(bond_valence(r) for _ in range(count))
                  - target, 1.5, 3.0, xtol=1e-13)
    ideal[count, target] = R0 + b * np.log(count / target)
    assert abs(root - ideal[count, target]) < 1e-10

# Sensitivities against central differences
h = 1e-5
dV_dR = -V / b
dV_dR0 = V / b
dV_db = V * (R - R0) / b**2
num_R = N * (bond_valence(R + h) - bond_valence(R - h)) / (2 * h)
num_R0 = N * (bond_valence(R, R0 + h) - bond_valence(R, R0 - h)) / (2 * h)
num_b = N * (bond_valence(R, R0, b + h) - bond_valence(R, R0, b - h)) / (2 * h)
assert abs(num_R - dV_dR) < 1e-6
assert abs(num_R0 - dV_dR0) < 1e-6
assert abs(num_b - dV_db) < 1e-6

# Unequal bonds at fixed mean length
d = 0.05
V_spread = V * np.cosh(d / b)
lengths = R + d * np.array([1, 1, 1, -1, -1, -1])
assert abs(bond_valence(lengths).sum() - V_spread) < 1e-12
rng = np.random.default_rng(4)
for _ in range(500):
    shift = rng.normal(0, 0.08, N)
    shift -= shift.mean()
    assert bond_valence(R + shift).sum() > V

# Rutile lattice with six equal bonds
ratio = 0.67
u = 0.25 + ratio**2 / 8
a = R / (np.sqrt(2) * u)
c = ratio * a
cell = np.array([a, a, c])
tin = np.array([[0, 0, 0], [0.5, 0.5, 0.5]])
oxygen = np.array([[u, u, 0], [-u, -u, 0],
                   [0.5 + u, 0.5 - u, 0.5], [0.5 - u, 0.5 + u, 0.5]])


def distances(centre, sites, reach):
    n = np.arange(-reach, reach + 1)
    shifts = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T
    points = (sites[:, None, :] + shifts[None, :, :]).reshape(-1, 3)
    return np.sort(np.linalg.norm((points - centre) * cell, axis=1))


from_tin = distances(tin[0], oxygen, 4)
from_oxygen = distances(oxygen[0], tin, 4)
shell_tin = from_tin[from_tin < 2.5]
shell_oxygen = from_oxygen[from_oxygen < 2.5]
assert len(shell_tin) == 6 and len(shell_oxygen) == 3
assert np.allclose(shell_tin, R, atol=1e-10)
assert np.allclose(shell_oxygen, R, atol=1e-10)
V_oxygen = bond_valence(shell_oxygen).sum()
assert abs(V_oxygen - V / 2) < 1e-9
outer = from_tin[from_tin > 2.5]
tail = bond_valence(outer).sum()
wider = distances(tin[0], oxygen, 6)
assert abs(bond_valence(wider[wider > 2.5]).sum() - tail) < 1e-7

# Harmonic stretch of one Sn-O pair: formula against grid diagonalization
quantum = 0.07                                   # eV, rough
mass_tin, mass_oxygen = 118.71, 15.999           # atomic mass units
mu = mass_tin * mass_oxygen / (mass_tin + mass_oxygen)
kinetic = const.hbar**2 / (2 * mu * const.atomic_mass) / const.e * 1e20
k_B = const.k / const.e
grid = np.linspace(-0.6, 0.6, 161)
step = grid[1] - grid[0]
idx = np.arange(len(grid))
diff = idx[:, None] - idx[None, :]
safe = np.where(diff == 0, 1, diff)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
T_matrix = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
H = kinetic / step**2 * T_matrix
H = H + np.diag(quantum**2 * grid**2 / (4 * kinetic))
energy, state = np.linalg.eigh(H)
assert abs(energy[1] - energy[0] - quantum) < 1e-8
thermal = {}
for temperature in (300, 450):
    kT = k_B * temperature
    variance = kinetic / quantum / np.tanh(quantum / (2 * kT))
    factor = np.exp(variance / (2 * b**2))
    weight = np.exp(-(energy - energy[0]) / kT)
    density = (state**2) @ (weight / weight.sum())
    assert abs(density @ grid**2 - variance) < 1e-8
    assert abs(density @ np.exp(-grid / b) - factor) < 1e-7
    thermal[temperature] = (np.sqrt(variance), V * (factor - 1))

print(f"R0 = {R0:.3f} A, b = {b:.2f} A, R = {R:.2f} A, N = {N}")
print(f"R - R0 = {R - R0:.3f} A")
print(f"x = (R-R0)/b = {x} = {float(x):.6f}")
for k, value in enumerate(sums):
    print(f"partial sum of exp(-x) to power {k}: {float(value):.6f}")
print(f"six times sum to power 3 (lower bound): {float(6*sums[3]):.4f} v.u.")
print(f"six times sum to power 4 (upper bound): {float(6*sums[4]):.4f} v.u.")
print(f"valence of one bond: {s:.5f} v.u.")
print(f"ideal share 4/6: {4/6:.5f} v.u.")
print(f"valence sum V: {V:.4f} v.u.")
print(f"excess over four: {V-4:.4f} v.u. = {100*(V-4)/4:.2f} percent")
print(f"ideal length, six bonds, V=4: {ideal[6, 4]:.5f} A")
print(f"same length converted: {ideal[6, 4]/10:.4f} nm")
print(f"ideal length minus 2.05 A: {ideal[6, 4]-R:.5f} A")
print(f"length for six bonds, V=2: {ideal[6, 2]:.4f} A")
print(f"V at 2.045 A: {N*bond_valence(2.045):.4f} v.u.")
print(f"V at 2.055 A: {N*bond_valence(2.055):.4f} v.u.")
print(f"dV/dR: {dV_dR:.3f} v.u. per A")
print(f"dV/dR0: {dV_dR0:.3f} v.u. per A")
print(f"dV/db: {dV_db:.3f} v.u. per A")
print(f"linear change of V for +0.01 A in R: {0.01*dV_dR:.4f} v.u.")
print(f"linear change of V for +0.01 A in R0: {0.01*dV_dR0:.4f} v.u.")
print(f"linear change of V for +0.01 A in b: {0.01*dV_db:.4f} v.u.")
print(f"static spread d: {d:.2f} A, V becomes {V_spread:.4f} v.u.")
print(f"increase of V by static spread: {V_spread-V:.4f} v.u.")
print(f"rutile model: c/a = {ratio:.2f}, u = {u:.4f}")
print(f"rutile model: a = {a:.3f} A, c = {c:.3f} A")
print(f"first shell: {len(shell_tin)} O at Sn, {len(shell_oxygen)} Sn at O")
print(f"valence sum at oxygen: {V_oxygen:.4f} v.u.")
print(f"nearest O beyond first shell: {outer[0]:.3f} A")
print(f"valence of one such contact: {bond_valence(outer[0]):.5f} v.u.")
print(f"sum over all O beyond first shell: {tail:.4f} v.u.")
print(f"stretch quantum: {quantum:.2f} eV, reduced mass: {mu:.2f} u")
for temperature, (sigma, gain) in thermal.items():
    print(f"{temperature} K: rms stretch {sigma:.4f} A, V rises {gain:.4f} v.u.")
print(f"five O at 2.05 A: {5*s:.4f} v.u.")
print(f"five O plus Sn-C counted as one: {5*s+1:.4f} v.u.")
print(f"length for five O supplying three: {ideal[5, 3]:.4f} A")
print("no test failed")
```

Printed output:

```
R0 = 1.905 A, b = 0.37 A, R = 2.05 A, N = 6
R - R0 = 0.145 A
x = (R-R0)/b = 29/74 = 0.391892
partial sum of exp(-x) to power 0: 1.000000
partial sum of exp(-x) to power 1: 0.608108
partial sum of exp(-x) to power 2: 0.684898
partial sum of exp(-x) to power 3: 0.674867
partial sum of exp(-x) to power 4: 0.675849
partial sum of exp(-x) to power 5: 0.675772
six times sum to power 3 (lower bound): 4.0492 v.u.
six times sum to power 4 (upper bound): 4.0551 v.u.
valence of one bond: 0.67578 v.u.
ideal share 4/6: 0.66667 v.u.
valence sum V: 4.0547 v.u.
excess over four: 0.0547 v.u. = 1.37 percent
ideal length, six bonds, V=4: 2.05502 A
same length converted: 0.2055 nm
ideal length minus 2.05 A: 0.00502 A
length for six bonds, V=2: 2.3115 A
V at 2.045 A: 4.1098 v.u.
V at 2.055 A: 4.0002 v.u.
dV/dR: -10.959 v.u. per A
dV/dR0: 10.959 v.u. per A
dV/db: 4.295 v.u. per A
linear change of V for +0.01 A in R: -0.1096 v.u.
linear change of V for +0.01 A in R0: 0.1096 v.u.
linear change of V for +0.01 A in b: 0.0429 v.u.
static spread d: 0.05 A, V becomes 4.0917 v.u.
increase of V by static spread: 0.0371 v.u.
rutile model: c/a = 0.67, u = 0.3061
rutile model: a = 4.735 A, c = 3.173 A
first shell: 6 O at Sn, 3 Sn at O
valence sum at oxygen: 2.0273 v.u.
nearest O beyond first shell: 3.591 A
valence of one such contact: 0.01049 v.u.
sum over all O beyond first shell: 0.0883 v.u.
stretch quantum: 0.07 eV, reduced mass: 14.10 u
300 K: rms stretch 0.0492 A, V rises 0.0360 v.u.
450 K: rms stretch 0.0543 A, V rises 0.0439 v.u.
five O at 2.05 A: 3.3789 v.u.
five O plus Sn-C counted as one: 4.3789 v.u.
length for five O supplying three: 2.0940 A
no test failed
```
